# Remote charged traps: the missing form factor

**Model.** Electrons form an ideal 2D gas in the plane $z=0$, on the surface of a semiconductor filling $z<0$. SiO₂ fills $0<z<d$ and HfO₂ fills $z>d$. Singly charged traps of areal density $N_{it}$ sit at random, uncorrelated positions in the plane $z=d$. The band is parabolic and isotropic with mass $m$, the gas is nondegenerate, and scattering is elastic, within one valley, unscreened and treated in the Born approximation.

**Conventions.** $e>0$; $\epsilon_s,\epsilon_{ox},\epsilon_h$ are the absolute permittivities of semiconductor, SiO₂ and HfO₂; $\epsilon_{av}=(\epsilon_s+\epsilon_h)/2$; $V(q)$ is the magnitude of the 2D Fourier transform of the potential energy; $q=2k\sin(\theta/2)$ for scattering angle $\theta$.

## Wrong attempt (do not use)

1. Take $V(q)=\dfrac{e^2}{2\epsilon_{av}q}$.
2. The momentum relaxation rate is
$$\frac1\tau=\frac{N_{it}m}{\hbar^3}\,\frac1{\pi}\int_0^{\pi}V^2(1-\cos\theta)\,d\theta .$$
Since $q^2=2k^2(1-\cos\theta)$ and $E=\hbar^2k^2/2m$,
$$\frac1\tau=\frac{N_{it}e^4}{16\epsilon_{av}^2\hbar E}.$$
3. The 2D average $\langle\tau\rangle=\int\tau E e^{-E/k_BT}dE\big/\int E e^{-E/k_BT}dE$ replaces $E$ by $2k_BT$, so
$$\mu_{\rm wrong}=\frac{32\,\epsilon_{av}^2\hbar k_BT}{m e^3N_{it}}.$$

## Symptom

The result does not contain $d$. Traps drawn away to infinity would scatter as strongly as traps touching the channel.

## Faulty line

Line 1 is the potential of a charge at $d=0$. The form factor for the distance is missing. Lines 2 and 3 follow correctly from it.

## Mended derivation

For one trap, the potential decays as $e^{qz}$ into the semiconductor. Continuity of potential and normal displacement at $z=0$ gives, in the SiO₂,
$$\phi(z)=\phi_0\left[\cosh qz+\frac{\epsilon_s}{\epsilon_{ox}}\sinh qz\right].$$
In the HfO₂ it decays as $e^{-qz}$, so the charge at $z=d$ requires $\epsilon_{ox}\phi'(d^-)+\epsilon_hq\,\phi(d)=e$. Solving for $\phi_0$,
$$V(q)=e\phi_0=\frac{e^2}{2\epsilon_{av}q}F(qd),\qquad F(x)=\frac1{\cosh x+b\sinh x},$$
$$b=\frac{\epsilon_{ox}^2+\epsilon_s\epsilon_h}{\epsilon_{ox}(\epsilon_s+\epsilon_h)}.$$
The rate of line 2 is therefore multiplied by
$$G(kd)=\frac1\pi\int_0^\pi F^2\!\left(2kd\sin\tfrac\theta2\right)d\theta .$$
With $u=E/k_BT$ and $k_T=\sqrt{2mk_BT}/\hbar$, the energy average gives
$$\mu_C=r\,\mu_{\rm wrong},\qquad r=\frac12\int_0^\infty\frac{u^2e^{-u}}{G(k_Td\sqrt u)}\,du .$$
For $d>0$, $F<1$ at every $q>0$, so $G<1$ and $r>1$. At $d=0$, $r=1$.

Let $\mu_0$ be the mobility without the traps. Taking Matthiessen's rule as a premise, $1/\mu=1/\mu_0+1/\mu_C$, gives
$$\mu=\frac{\mu_0}{1+\alpha N_{it}},\qquad \alpha=\frac{\mu_0}{\mu_CN_{it}}.$$
Setback thus divides $\alpha$ by $r$. Screening that multiplies $V(q)$ by a factor between 0 and 1 also lowers the rate, and hence $\alpha$.

## Size of the error

Take $d$ = 1 nm, $T$ = 300 K and $N_{it}$ = 10¹² cm$^{-2}$. Assumed model parameters are $m$ = 0.2 electron masses, relative permittivities 12 (semiconductor), 4 (SiO₂) and 20 (HfO₂), and $\mu_0$ = 400 cm²/(V s).

| Quantity | Wrong | Mended |
|---|---|---|
| Trap-limited mobility, cm²/(V s) | 374 | 2030 |
| $\alpha$, cm² | 1.07 × 10⁻¹² | 1.97 × 10⁻¹³ |
| Total mobility, cm²/(V s) | 193 | 334 |

In this model, omitting the form factor makes the trap-limited mobility too low by a factor of 5.42 and the total mobility too low by 42.1 %.